# Hf–O distances in fluorite with antiparallel oxygen columns: verification in Python

```python
"""
Result under test: in fluorite HfO2 with lattice constant a, oxygen columns
displaced by +d or -d along z (checkerboard order) give every Hf four O
neighbours at each squared distance 3a^2/16 + d^2 + ad/2 and
3a^2/16 + d^2 - ad/2, for 0 < d < a/4.
The crystal is built explicitly and neighbours are found by distance.
Symbols: a, c = cell edges; d = column displacement; r0 = undistorted bond;
u = common shift of all oxygens in an electric field. Lengths are in nm.
"""
import itertools
import numpy as np
from scipy import constants as const

CHECKER = np.array([[1, -1], [-1, 1]])
STRIPES = np.array([[1, 1], [-1, -1]])
UNIFORM = np.array([[1, 1], [1, 1]])


def crystal(a, c, d, signs, shift=0.0):
    """Cell edges, Hf positions and O positions of the conventional cell."""
    cell = np.array([a, a, c])
    hf = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]) * cell
    oxygen = []
    for i, j, k in itertools.product(range(2), repeat=3):
        site = np.array([2*i + 1, 2*j + 1, 2*k + 1]) / 4 * cell
        site[2] += signs[i, j] * d + shift
        oxygen.append(site)
    return cell, hf, np.array(oxygen)


def nearest(centre, atoms, cell, count):
    """Vectors to the count nearest periodic images, shortest first."""
    images = np.array(list(itertools.product((-1, 0, 1), repeat=3))) * cell
    vectors = (atoms[:, None, :] + images[None, :, :]).reshape(-1, 3) - centre
    order = np.argsort(np.linalg.norm(vectors, axis=1))
    return vectors[order[:count]]


def hf_bonds(a, c, d, signs, shift=0.0):
    cell, hf, oxygen = crystal(a, c, d, signs, shift)
    return np.array([nearest(h, oxygen, cell, 8) for h in hf])


def split_formula(a, d):
    centre = 3 * a**2 / 16 + d**2
    return centre - a * d / 2, centre + a * d / 2


# Rough example values
a, d = 0.510, 0.025

# Distances for all sign patterns and several displacements
for fraction in (0.01, d / a, 0.15, 0.24):
    low, high = split_formula(a, fraction * a)
    for pattern in itertools.product((-1, 1), repeat=4):
        bonds = hf_bonds(a, a, fraction * a, np.array(pattern).reshape(2, 2))
        squares = np.sum(bonds**2, axis=2)
        assert np.allclose(squares, [low] * 4 + [high] * 4, atol=1e-12)

# Beyond d = a/4 the eight nearest neighbours no longer follow the formula
low, high = split_formula(a, 0.26 * a)
outside = np.sum(hf_bonds(a, a, 0.26 * a, CHECKER)**2, axis=2)
assert not np.allclose(outside, [low] * 4 + [high] * 4, atol=1e-4)

# Each oxygen has two short and two long bonds
cell, hf, oxygen = crystal(a, a, d, CHECKER)
low, high = split_formula(a, d)
for site in oxygen:
    squares = np.sum(nearest(site, hf, cell, 4)**2, axis=1)
    assert np.allclose(squares, [low, low, high, high], atol=1e-12)

# What the order of the signs does to the short bonds and to the dipole
for short in hf_bonds(a, a, d, CHECKER)[:, :4]:
    assert np.allclose(short.sum(axis=0), 0, atol=1e-12)
    assert np.sum(short[:, 2] > 0) == 2
    assert np.linalg.matrix_rank(short, tol=1e-8) == 3
for short in hf_bonds(a, a, d, STRIPES)[:, :4]:
    assert np.linalg.matrix_rank(short, tol=1e-8) == 2
for short in hf_bonds(a, a, d, UNIFORM)[:, :4]:
    assert np.isclose(np.linalg.norm(short.sum(axis=0)), a - 4 * d)
ideal_oxygen = crystal(a, a, 0, CHECKER)[2]
net_checker = (oxygen - ideal_oxygen)[:, 2].sum()
net_uniform = (crystal(a, a, d, UNIFORM)[2] - ideal_oxygen)[:, 2].sum()
assert abs(net_checker) < 1e-12 and abs(net_uniform) > d


# Small-displacement laws, checked through the order of their errors
def pair(displacement):
    lengths = np.linalg.norm(hf_bonds(a, a, displacement, CHECKER)[0], axis=1)
    return lengths[0], lengths[-1]


r0 = np.linalg.norm(hf_bonds(a, a, 0, CHECKER)[0, 0])
gap_error, mean_error = [], []
for small in (0.02 * a, 0.01 * a):
    s, l = pair(small)
    gap_error.append(l - s - 2 * small / np.sqrt(3))
    mean_error.append((l + s) / 2 - r0 - small**2 / (3 * r0))
assert abs(gap_error[0] / gap_error[1] - 8) < 0.2
assert abs(mean_error[0] / mean_error[1] - 16) < 0.5

short_length, long_length = pair(d)
gap = long_length - short_length
assert np.isclose(long_length**2 - short_length**2, a * d)

# Neglected effect: tetragonal cell at the same volume
ratio = 1.02
a_t = a * ratio**(-1 / 3)
c_t = ratio * a_t
tet = np.linalg.norm(hf_bonds(a_t, c_t, d, CHECKER), axis=2)
tet_short = np.sqrt(a_t**2 / 8 + (c_t / 4 - d)**2)
tet_long = np.sqrt(a_t**2 / 8 + (c_t / 4 + d)**2)
assert np.allclose(tet, [tet_short] * 4 + [tet_long] * 4, atol=1e-12)

# Neglected effect: thermal and zero-point vibration
temperature = 358.0
kT = const.k * temperature / const.e
mass_o, mass_hf = 15.999, 178.49
energy_o, energy_hf = 0.040, 0.020


def length_squared(mass, energy):
    """hbar^2/(M E) in nm^2 for mass in u and quantum energy in eV."""
    return const.hbar**2 / (mass * const.atomic_mass * energy * const.e) * 1e18


def variance(mass, energy):
    return length_squared(mass, energy) / 2 / np.tanh(energy / (2 * kT))


# Independent check: diagonalize the oscillator on a grid, average x^2
x = np.linspace(-12, 12, 601)
h = x[1] - x[0]
hamiltonian = (np.diag(1 / h**2 + x**2 / 2)
               - np.diag(np.full(x.size - 1, 0.5 / h**2), 1)
               - np.diag(np.full(x.size - 1, 0.5 / h**2), -1))
levels, states = np.linalg.eigh(hamiltonian)
x2_levels = (x**2) @ states**2
for mass, energy in ((mass_o, energy_o), (mass_hf, energy_hf)):
    weights = np.exp(-(levels - levels[0]) * energy / kT)
    average = np.sum(weights * x2_levels) / weights.sum()
    numeric = average * length_squared(mass, energy)
    # tolerance covers the finite grid spacing
    assert np.isclose(numeric, variance(mass, energy), rtol=2e-3)
rms_o = np.sqrt(variance(mass_o, energy_o))
rms_hf = np.sqrt(variance(mass_hf, energy_hf))
spread = np.hypot(rms_o, rms_hf)

# Neglected effect: electric field along z in a memory capacitor
field_mv_cm, lattice_eps, charge_o = 2.0, 25.0, -2.5
polarization = const.epsilon_0 * lattice_eps * field_mv_cm * 1e8
volume = (a * 1e-9)**3
u = polarization * volume / (8 * abs(charge_o) * const.e) * 1e9
shifted = crystal(a, a, d, CHECKER, -u)[2]
dipole = charge_o * const.e * (shifted - oxygen)[:, 2].sum() * 1e-9
assert np.isclose(dipole / volume, polarization)
field_lengths = np.linalg.norm(hf_bonds(a, a, d, CHECKER, -u), axis=2)
expected = np.sort([np.sqrt(a**2 / 8 + (a / 4 + s * (d + t * u))**2)
                    for s in (-1, 1) for t in (-1, 1)])
assert np.allclose(np.sort(field_lengths, axis=1), np.repeat(expected, 2))
field_change = max(np.max(abs(expected[:2] - short_length)),
                   np.max(abs(expected[2:] - long_length)))

print("INPUTS (rough values)")
print(f"lattice constant a = {a:.3f} nm")
print(f"column displacement d = {d:.3f} nm")
print(f"largest allowed displacement a/4 = {a/4:.4f} nm")
print("SPLIT OF THE DISTANCES")
print(f"3a^2/16 = {3*a**2/16:.6f} nm^2")
print(f"d^2 = {d**2:.6f} nm^2")
print(f"ad/2 = {a*d/2:.6f} nm^2")
print(f"short squared distance = {short_length**2:.6f} nm^2")
print(f"long squared distance = {long_length**2:.6f} nm^2")
print(f"undistorted bond r0 = {r0:.5f} nm")
print(f"short bond = {short_length:.5f} nm = {10*short_length:.4f} angstrom")
print(f"long bond = {long_length:.5f} nm = {10*long_length:.4f} angstrom")
print(f"bond difference = {gap:.5f} nm")
print(f"small-d estimate of difference = {2*d/np.sqrt(3):.5f} nm")
print(f"mean bond = {(short_length+long_length)/2:.5f} nm")
print(f"small-d estimate of mean = {r0+d**2/(3*r0):.5f} nm")
print("ORDER OF THE COLUMNS")
print(f"net O displacement per cell, uniform = {net_uniform:.3f} nm")
print(f"net O displacement per cell, checkerboard = {abs(net_checker):.3f} nm")
print(f"short-bond vector sum, uniform = {a-4*d:.3f} nm")
print("NEGLECTED: TETRAGONAL CELL")
print(f"c/a = {ratio:.2f}, a_t = {a_t:.5f} nm, c = {c_t:.5f} nm")
print(f"short bond = {tet_short:.5f} nm, long bond = {tet_long:.5f} nm")
print(f"change of short bond = {tet_short-short_length:.5f} nm")
print(f"change of long bond = {tet_long-long_length:.5f} nm")
print("NEGLECTED: VIBRATION")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"oscillator energies: O {energy_o:.3f} eV, Hf {energy_hf:.3f} eV")
print(f"masses: O {mass_o:.3f} u, Hf {mass_hf:.2f} u")
print(f"rms motion per direction: O {rms_o:.5f} nm, Hf {rms_hf:.5f} nm")
print(f"rms spread along a bond = {spread:.5f} nm")
print(f"bond difference / rms spread = {gap/spread:.2f} (no unit)")
print("NEGLECTED: ELECTRIC FIELD")
print(f"field = {field_mv_cm:.1f} MV/cm")
print(f"lattice permittivity = {lattice_eps:.0f} (relative)")
print(f"effective O charge = {charge_o:.1f} e")
print(f"polarization = {polarization*100:.2f} uC/cm2")
print(f"common O shift u = {u:.5f} nm")
print("four bond lengths = " + ", ".join(f"{v:.5f}" for v in expected) + " nm")
print(f"largest bond change = {field_change:.5f} nm")
print("no test failed")
```

It prints:

```
INPUTS (rough values)
lattice constant a = 0.510 nm
column displacement d = 0.025 nm
largest allowed displacement a/4 = 0.1275 nm
SPLIT OF THE DISTANCES
3a^2/16 = 0.048769 nm^2
d^2 = 0.000625 nm^2
ad/2 = 0.006375 nm^2
short squared distance = 0.043019 nm^2
long squared distance = 0.055769 nm^2
undistorted bond r0 = 0.22084 nm
short bond = 0.20741 nm = 2.0741 angstrom
long bond = 0.23615 nm = 2.3615 angstrom
bond difference = 0.02874 nm
small-d estimate of difference = 0.02887 nm
mean bond = 0.22178 nm
small-d estimate of mean = 0.22178 nm
ORDER OF THE COLUMNS
net O displacement per cell, uniform = 0.200 nm
net O displacement per cell, checkerboard = 0.000 nm
short-bond vector sum, uniform = 0.410 nm
NEGLECTED: TETRAGONAL CELL
c/a = 1.02, a_t = 0.50664 nm, c = 0.51678 nm
short bond = 0.20723 nm, long bond = 0.23635 nm
change of short bond = -0.00018 nm
change of long bond = 0.00020 nm
NEGLECTED: VIBRATION
temperature = 358 K, kT = 0.03085 eV
oscillator energies: O 0.040 eV, Hf 0.020 eV
masses: O 15.999 u, Hf 178.49 u
rms motion per direction: O 0.00757 nm, Hf 0.00432 nm
rms spread along a bond = 0.00871 nm
bond difference / rms spread = 3.30 (no unit)
NEGLECTED: ELECTRIC FIELD
field = 2.0 MV/cm
lattice permittivity = 25 (relative)
effective O charge = -2.5 e
polarization = 4.43 uC/cm2
common O shift u = 0.00183 nm
four bond lengths = 0.20651, 0.20832, 0.23497, 0.23734 nm
largest bond change = 0.00119 nm
no test failed
```
